# Ortho and para hydrogen in equilibrium above a cryogenic adsorbent: verification in Python

```python
"""Equilibrium para fraction of H2 gas.

Result under test:
    x = S_even / (S_even + 3 S_odd),
    S_even, S_odd = sums over even, odd J of (2J+1) exp(-J(J+1) B / kT)
with x near 1/2 at 77 K and near 1/4 at 300 K.
J: rotational quantum number; B: rotational constant (meV);
T: temperature (K); k: Boltzmann constant (meV/K); theta = B/k (K).
Para: total nuclear spin 0. Ortho: total nuclear spin 1.
B is computed from a CCSD/cc-pVTZ energy curve of H2.
"""
import numpy as np
from numpy.polynomial import chebyshev, legendre
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize, minimize_scalar
from pyscf import gto, scf, cc, fci

k = const.value("Boltzmann constant in eV/K") * 1e3
hartree = const.value("Hartree energy in eV") * 1e3
bohr_nm = const.value("Bohr radius") * 1e9
mu = 0.5 * const.m_p / const.m_e
T_cold, T_room = 77.0, 300.0

# ---- nuclear spin: total spin and exchange of two protons ----
pauli = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]
one2, one4 = np.eye(2), np.eye(4)
total_spin = [(np.kron(p, one2) + np.kron(one2, p)) / 2 for p in pauli]
spin_sq = sum(s @ s for s in total_spin)
swap = np.zeros((4, 4))
for a in range(2):
    for b in range(2):
        swap[2 * b + a, 2 * a + b] = 1
spin_val, spin_vec = np.linalg.eigh(spin_sq)
assert np.allclose(spin_val, [0, 2, 2, 2])
swap_in_spin_basis = spin_vec.conj().T @ swap @ spin_vec
assert np.allclose(swap_in_spin_basis, np.diag([-1, 1, 1, 1]))
singlet = np.outer(spin_vec[:, 0], spin_vec[:, 0].conj())


# ---- electronic energy curve and radial nuclear motion ----
def mean_field(R, basis):
    mol = gto.M(atom=[["H", (0, 0, 0)], ["H", (0, 0, R)]],
                unit="Bohr", basis=basis, verbose=0)
    return scf.RHF(mol).run(conv_tol=1e-11)


def energy(R, basis="cc-pvtz"):
    solver = cc.CCSD(mean_field(R, basis))
    solver.conv_tol, solver.conv_tol_normt = 1e-9, 1e-6
    solver.max_cycle = 100
    solver.kernel()
    assert solver.converged
    return solver.e_tot


R_lo, R_hi, n_nodes = 0.7, 3.3, 18
nodes = np.cos(np.pi * (np.arange(n_nodes) + 0.5) / n_nodes)
R_nodes = 0.5 * (R_lo + R_hi) + 0.5 * (R_hi - R_lo) * nodes
# the nuclear repulsion 1/R is removed before interpolation
smooth = np.array([energy(R) - 1 / R for R in R_nodes])
coef = chebyshev.chebfit(nodes, smooth, n_nodes - 1)


def curve(R):
    t = (2 * R - R_lo - R_hi) / (R_hi - R_lo)
    return chebyshev.chebval(t, coef) + 1 / R


R_test = 1.4
E_test = energy(R_test)
assert abs(curve(R_test) - E_test) < 1e-5
mf = mean_field(R_test, "cc-pvtz")
E_fci, ci = fci.FCI(mf).kernel()
assert abs(E_fci - E_test) < 1e-6

# spatial two-electron ground state has one sign at sampled points
rng = np.random.default_rng(1)
points = rng.uniform(-1.5, 1.5, (300, 3)) + [0, 0, R_test / 2]
orbitals = mf.mol.eval_gto("GTOval_sph", points) @ mf.mo_coeff
psi = orbitals @ ci @ orbitals.T
psi *= np.sign(psi.sum())
assert psi.min() > 0

R_eq = minimize_scalar(curve, bounds=(1.2, 1.6), method="bounded").x
grid = np.linspace(R_lo, R_hi, 121)
step = grid[1] - grid[0]
diff = np.subtract.outer(np.arange(121), np.arange(121))
safe = np.where(diff == 0, 1, diff)
kinetic = np.where(diff == 0, np.pi**2 / 3,
                   2 * (-1.0)**np.abs(diff) / safe**2) / (2 * mu * step**2)


def radial(J):
    V = curve(grid) + J * (J + 1) / (2 * mu * grid**2)
    return np.linalg.eigh(kinetic + np.diag(V))


E0, u0 = radial(0)
B = hartree * np.sum(u0[:, 0]**2 / (2 * mu * grid**2))
theta = B / k
vib_gap = hartree * (E0[1] - E0[0])
E_real = np.array([hartree * (radial(J)[0][0] - E0[0]) for J in range(9)])
# rigid-rotor gap 2B against the gap of the vibrating molecule
assert 0 < 2 * B - E_real[1] < 0.005 * 2 * B


# ---- derived formula ----
def sums(T, B_value=B, levels=None):
    J = np.arange(40) if levels is None else np.arange(len(levels))
    E = B_value * J * (J + 1) if levels is None else levels
    w = (2 * J + 1) * np.exp(-E / (k * T))
    return w[::2].sum(), w[1::2].sum()


def para(T, B_value=B, levels=None):
    even, odd = sums(T, B_value, levels)
    return even / (even + 3 * odd)


# ---- independent road: thermal trace with antisymmetric projector ----
def projected_trace(T, barrier=0.0, jmax=8):
    """Para and ortho traces for a rotor with energy barrier*cos(angle)^2."""
    x, w = legendre.leggauss(40)
    s = 1 - x**2
    Z_para = Z_ortho = 0.0
    levels = []
    for m in range(-jmax, jmax + 1):
        a = abs(m)
        size = jmax + 1 - a
        q = legendre.legvander(x, size - 1)
        dq = legendre.legval(x, legendre.legder(np.eye(size))).T
        overlap = (q.T * (w * s**a)) @ q
        if a == 0:
            rot = (dq.T * (w * s)) @ dq
        else:
            g = s[:, None] * dq - a * x[:, None] * q
            weight = w * s**(a - 1)
            rot = (g.T * weight) @ g + a**2 * (q.T * weight) @ q
        H = B * rot + barrier * (q.T * (w * s**a * x**2)) @ q
        e, v = eigh(H, overlap)
        # axis reversal: x -> -x and azimuth -> azimuth + pi
        flip = np.diag((-1.0)**(np.arange(size) + a))
        parity = v.T @ overlap @ flip @ v
        exchange = np.kron(parity, swap)
        odd_projector = (np.eye(4 * size) - exchange) / 2
        rho = np.kron(np.diag(np.exp(-e / (k * T))), one4)
        is_para = np.kron(np.eye(size), singlet)
        total = np.trace(odd_projector @ rho).real
        part = np.trace(odd_projector @ rho @ is_para).real
        Z_para += part
        Z_ortho += total - part
        levels += [(a + i, e[i] / B, parity[i, i]) for i in range(size)]
    return Z_para, Z_ortho, levels


for T in (T_cold, T_room):
    Zp, Zo, levels = projected_trace(T)
    assert abs(Zp / (Zp + Zo) - para(T)) < 1e-7
    for J, value, sign in levels:
        assert abs(value - J * (J + 1)) < 1e-6
        assert abs(sign - (-1)**J) < 1e-6

x_cold, x_room = para(T_cold), para(T_room)
assert abs(x_cold - 0.5) < 0.02 and abs(x_room - 0.25) < 0.002

# ---- two-level estimate and temperature of equal amounts ----
x_two = 1 / (1 + 9 * np.exp(-2 * theta / T_cold))
T_half_two = theta / np.log(3)
T_half = brentq(lambda T: para(T) - 0.5, 40, 150)
assert abs(x_two - x_cold) < 0.005
assert abs(T_half_two - T_half) < 1.5

# ---- high-temperature midpoint estimate of both sums ----
leading = T_room / (2 * theta)
midpoint = leading + (2 - theta / T_room) / 12
even_room, odd_room = sums(T_room)
assert abs(midpoint / even_room - 1) < 0.03
assert abs(midpoint / odd_room - 1) < 0.03
gap_room = even_room - odd_room
even_hot, odd_hot = sums(2 * T_room)
gap_hot = even_hot - odd_hot
assert abs(gap_hot / gap_room) < 2**-8

# ---- closed vessel: gas plus a layer with a finite number of sites ----
barrier = 5.0
ads_plus = projected_trace(T_cold, barrier)[:2]
ads_minus = projected_trace(T_cold, -barrier)[:2]
x_plus, x_minus = ads_plus[0] / sum(ads_plus), ads_minus[0] / sum(ads_minus)
gas_Z = np.array(projected_trace(T_cold)[:2])
layer_Z = 3 * np.array(ads_minus)
sites = 2.0


def populations(y):
    n = np.exp(np.append(y, 0.0))
    return n / n.sum()


def free_energy(y):
    n = populations(y)
    gas, layer = n[:2], n[2:]
    empty = sites - layer.sum()
    return (np.sum(gas * (np.log(gas / gas_Z) - 1))
            + np.sum(layer * np.log(layer / layer_Z))
            + empty * np.log(empty))


best = populations(minimize(free_energy, np.zeros(3), method="BFGS",
                            options={"gtol": 1e-7}).x)
x_vessel = best[0] / (best[0] + best[1])
assert abs(x_vessel - x_cold) < 1e-4

# ---- sizes of neglected effects ----
x_real_cold = para(T_cold, levels=E_real)
x_real_room = para(T_room, levels=E_real)
assert abs(x_real_cold - x_cold) < 0.005
vib_factor = np.exp(-vib_gap / (k * T_room))
R3 = np.array([1.36, 1.40, 1.44])


def vertex(basis):
    c = np.polyfit(R3 - 1.4, [energy(R, basis) for R in R3], 2)
    return 1.4 - c[1] / (2 * c[0])


R_tz, R_qz = vertex("cc-pvtz"), vertex("cc-pvqz")
x_qz = para(T_cold, B * (R_tz / R_qz)**2)
gamma = const.value("proton gyromag. ratio")
dipole = (const.mu_0 / (4 * np.pi) * (gamma * const.hbar)**2
          / (R_eq * bohr_nm * 1e-9)**3 / const.e * 1e3)
assert dipole / (k * T_cold) < 1e-5 and vib_factor < 1e-6

# ---- output ----
print("H2, CCSD/cc-pVTZ energy curve")
print(f"equilibrium bond length: {R_eq * bohr_nm:.5f} nm")
print(f"rotational constant B: {B:.4f} meV")
print(f"theta = B/k: {theta:.2f} K")
print(f"kT at {T_cold:.0f} K: {k * T_cold:.4f} meV")
print(f"kT at {T_room:.0f} K: {k * T_room:.4f} meV")
print("J, spin weight, rigid energy (meV), full weight at 77 K, at 300 K")
for J in range(6):
    g = 1 if J % 2 == 0 else 3
    E = B * J * (J + 1)
    w1, w2 = [g * (2 * J + 1) * np.exp(-E / (k * T))
              for T in (T_cold, T_room)]
    print(f"  {J}  {g}  {E:8.3f}  {w1:.3e}  {w2:.5f}")
for T in (T_cold, T_room):
    even, odd = sums(T)
    print(f"S_even, S_odd, 3*S_odd at {T:.0f} K: "
          f"{even:.5f}, {odd:.5f}, {3 * odd:.5f}")
print(f"para fraction at 77 K: {x_cold:.4f}")
print(f"para fraction at 300 K: {x_room:.4f}")
print(f"para fraction at 77 K, J=0 and 1 only: {x_two:.4f}")
print(f"half-para temperature, J=0 and 1 only: {T_half_two:.2f} K")
print(f"half-para temperature, all J: {T_half:.2f} K")
print(f"T/(2 theta) at 300 K: {leading:.4f}")
print(f"with first midpoint correction: {midpoint:.4f}")
print(f"S_even - S_odd at 300 K: {gap_room:.3e}")
print(f"S_even - S_odd at 600 K: {gap_hot:.3e}")
print(f"gas para fraction, free-energy minimum, 77 K: {x_vessel:.4f}")
print("Neglected effects")
print(f"J=0 to 1 gap, rigid: {2 * B:.4f} meV")
print(f"J=0 to 1 gap, vibrating molecule: {E_real[1]:.4f} meV")
print(f"para fraction, vibrating molecule, 77 K: {x_real_cold:.4f}")
print(f"para fraction, vibrating molecule, 300 K: {x_real_room:.4f}")
print(f"first vibrational gap: {vib_gap:.1f} meV")
print(f"its Boltzmann factor at 300 K: {vib_factor:.1e}")
print(f"bond length change, cc-pVTZ to cc-pVQZ: "
      f"{(R_qz - R_tz) * bohr_nm:.2e} nm")
print(f"para fraction at 77 K with that change: {x_qz:.4f}")
print(f"para fraction at 76 K: {para(76.0):.4f}")
print(f"para fraction at 78 K: {para(78.0):.4f}")
print(f"proton-pair magnetic energy scale: {dipole:.2e} meV")
print(f"that energy / kT at 77 K: {dipole / (k * T_cold):.1e}")
print(f"model barrier in adsorbed layer: {barrier:.1f} meV")
print(f"layer para fraction at 77 K, axis flat: {x_plus:.4f}")
print(f"layer para fraction at 77 K, axis upright: {x_minus:.4f}")
print("all assertions hold")
```

Output:

```
H2, CCSD/cc-pVTZ energy curve
equilibrium bond length: 0.07426 nm
rotational constant B: 7.3350 meV
theta = B/k: 85.12 K
kT at 77 K: 6.6353 meV
kT at 300 K: 25.8520 meV
J, spin weight, rigid energy (meV), full weight at 77 K, at 300 K
  0  1     0.000  1.000e+00  1.00000
  1  3    14.670  9.864e-01  5.10267
  2  1    44.010  6.583e-03  0.91124
  3  3    88.020  3.640e-05  0.69750
  4  1   146.700  2.252e-09  0.03089
  5  3   220.050  1.306e-13  0.00663
S_even, S_odd, 3*S_odd at 77 K: 1.00658, 0.32882, 0.98647
S_even, S_odd, 3*S_odd at 300 K: 1.94222, 1.93560, 5.80681
para fraction at 77 K: 0.5050
para fraction at 300 K: 0.2506
para fraction at 77 K, J=0 and 1 only: 0.5034
half-para temperature, J=0 and 1 only: 77.48 K
half-para temperature, all J: 77.72 K
T/(2 theta) at 300 K: 1.7622
with first midpoint correction: 1.9053
S_even - S_odd at 300 K: 6.613e-03
S_even - S_odd at 600 K: 3.019e-06
gas para fraction, free-energy minimum, 77 K: 0.5050
Neglected effects
J=0 to 1 gap, rigid: 14.6700 meV
J=0 to 1 gap, vibrating molecule: 14.6477 meV
para fraction, vibrating molecule, 77 K: 0.5043
para fraction, vibrating molecule, 300 K: 0.2507
first vibrational gap: 516.6 meV
its Boltzmann factor at 300 K: 2.1e-09
bond length change, cc-pVTZ to cc-pVQZ: -7.57e-05 nm
para fraction at 77 K with that change: 0.5062
para fraction at 76 K: 0.5122
para fraction at 78 K: 0.4981
proton-pair magnetic energy scale: 1.21e-06 meV
that energy / kT at 77 K: 1.8e-07
model barrier in adsorbed layer: 5.0 meV
layer para fraction at 77 K, axis flat: 0.5038
layer para fraction at 77 K, axis upright: 0.5037
all assertions hold
```
